## Question: How fast does a hot C₆₀ beam relax in N₂ at 100 Pa?

I am modelling C₆₀ vapour that enters a deposition chamber filled with N₂. I treat both molecules as smooth, rigid, elastic spheres without internal excitation. The data are:

- N₂ at rest, uniform, ideal and in equilibrium: pressure $p$ = 100 Pa, temperature $T$ = 400 K
- masses: $m$ = 28 amu for N₂ and $M$ = 720 amu for C₆₀
- centre-to-centre distance at contact: $d$ = 0.7 nm, an assumed model parameter
- C₆₀ at entry: mean velocity $V_0$ = 100 m/s along $x$, with an isotropic Maxwellian spread about it at $T_0$ = 800 K

The C₆₀ is so dilute that its molecules meet only N₂, and no external force acts.

1. What equation governs the C₆₀ velocity distribution when $m\ll M$, and what is its relaxation rate?
2. What are the mean velocity and the temperature of the C₆₀ at $t_1$ = 10⁻⁶ s after entry, and how far does the beam travel on average before its drift is lost?
3. What is the diffusion coefficient, and how far does an equilibrated C₆₀ molecule spread along $x$ in $t_2$ = 0.01 s?

## Answer

The heavy molecule receives many small kicks, so the linear Boltzmann equation reduces to a Fokker–Planck equation with one rate, $\gamma$. Everything you ask for follows from $\gamma$.

### 1. From collisions to the Fokker–Planck equation

Let $F(\mathbf V,t)$ be the C₆₀ velocity distribution integrated over position, and $f_0(\mathbf v)$ the N₂ Maxwellian normalised to 1. Write $\mathbf g=\mathbf v-\mathbf V$, and let the unit vector $\mathbf k$ point from the N₂ centre to the C₆₀ centre at contact. Conservation of momentum and energy gives the kick

$$\Delta\mathbf V=\frac{2m}{m+M}(\mathbf g\cdot\mathbf k)\,\mathbf k .$$

Collisions occur at the rate $n d^2(\mathbf g\cdot\mathbf k)f_0\,d\mathbf k\,d\mathbf v$ for $\mathbf g\cdot\mathbf k>0$, where $n$ is the N₂ number density. For any smooth test function $\varphi(\mathbf V)$, the linear Boltzmann equation therefore reads

$$\frac{d}{dt}\int F\varphi\,d\mathbf V=\int d\mathbf V\,F\int d\mathbf v\,f_0\int_{\mathbf g\cdot\mathbf k>0}d\mathbf k\;n d^2(\mathbf g\cdot\mathbf k)\,[\varphi(\mathbf V+\Delta\mathbf V)-\varphi(\mathbf V)] .$$

Expand $\varphi$ to second order in $\Delta\mathbf V$ and integrate by parts:

$$\frac{\partial F}{\partial t}=-\partial_i(A_iF)+\tfrac12\,\partial_i\partial_j(B_{ij}F),$$

where $A_i$ and $B_{ij}$ are the rates of $\Delta V_i$ and $\Delta V_i\Delta V_j$, summed over collisions.

**Why stop at second order?** Set $\epsilon=\sqrt{m/M}$ and take $V$ of order $\sqrt{kT/M}$. Measured in that speed, a kick is of order $\epsilon$. The first moment vanishes at $V=0$ by symmetry, and $V/v$ supplies another factor $\epsilon$, so $A$ is of order $\epsilon^2$. So is $B$. The third moment gains a factor $\epsilon$ in the same way, so it and the fourth are of order $\epsilon^4$. The terms dropped are thus smaller by a factor of order $m/M$, here 0.0389.

**Drift.** The integral over $\mathbf k$ gives

$$\mathbf A=\frac{\pi m}{m+M}\,n d^2\,\langle g\,\mathbf g\rangle ,$$

with the average taken over $f_0$. To first order in $\mathbf V$,

$$\langle g\,\mathbf g\rangle=-\left(1+\tfrac13\right)\bar v\,\mathbf V=-\tfrac43\bar v\,\mathbf V,\qquad \bar v=\sqrt{\frac{8kT}{\pi m}} .$$

With $m+M\to M$ this is $\mathbf A=-\gamma\mathbf V$, where

$$\boxed{\gamma=\frac43\,n\pi d^2\,\bar v\,\frac mM}$$

**Spread.** At $V=0$ the tensor $B_{ij}$ is isotropic, so each diagonal element is a third of the trace:

$$B_{ij}=\delta_{ij}\,\frac{2\pi}{3}\,n d^2\left(\frac mM\right)^2\langle v^3\rangle .$$

The Maxwellian has $\langle v^3\rangle=4\bar v\,kT/m$, hence $B_{ij}=2\gamma(kT/M)\,\delta_{ij}$. The result is

$$\boxed{\frac{\partial F}{\partial t}=\gamma\,\nabla_{\mathbf V}\cdot\left[\mathbf VF+\frac{kT}{M}\nabla_{\mathbf V}F\right]}$$

**Modes.** Put $\boldsymbol\xi=\mathbf V\sqrt{M/2kT}$ and $F=e^{-\xi^2}h(\boldsymbol\xi)$. The right-hand side becomes $\tfrac{\gamma}{2}e^{-\xi^2}(\nabla_\xi^2h-2\boldsymbol\xi\cdot\nabla_\xi h)$. By Hermite's equation, the eigenfunctions are

$$e^{-\xi^2}H_a(\xi_x)H_b(\xi_y)H_c(\xi_z),\qquad\text{eigenvalue } -j\gamma,\quad j=a+b+c .$$

**Numbers.**

- $n=p/kT$ = 1.81 × 10²² $\mathrm{m^{-3}}$
- $\bar v$ = 550 m/s
- $\pi d^2$ = 1.54 × 10⁻¹⁸ $\mathrm{m^2}$

Multiplying, $\gamma$ = (4/3) × (1.81 × 10²² $\mathrm{m^{-3}}$) × (1.54 × 10⁻¹⁸ $\mathrm{m^2}$) × (550 m/s) × 0.0389 = **7.95 × 10⁵ $\mathrm{s^{-1}}$**, so $1/\gamma$ = 1.26 × 10⁻⁶ s.

### 2. Loss of drift and excess temperature

Multiply the Fokker–Planck equation by $V_x$ or $V_x^2$ and integrate by parts:

$$\frac{d\langle V_x\rangle}{dt}=-\gamma\langle V_x\rangle,\qquad \frac{d\langle V_x^2\rangle}{dt}=-2\gamma\left(\langle V_x^2\rangle-\frac{kT}{M}\right).$$

Define the C₆₀ temperature by the velocity variance, $kT_{\rm C}/M=\langle V_x^2\rangle-\langle V_x\rangle^2$. The other two components give the same value, because the initial spread is isotropic. Then

$$\langle V_x\rangle=V_0e^{-\gamma t},\qquad T_{\rm C}=T+(T_0-T)e^{-2\gamma t}.$$

At $t_1$ the exponent is $\gamma t_1$ = (7.95 × 10⁵ $\mathrm{s^{-1}}$)(10⁻⁶ s) = 0.795. Therefore:

- $\langle V_x\rangle$ = (100 m/s) × 0.452 = **45.2 m/s**
- $T_{\rm C}$ = 400 K + (400 K) × 0.204 = **482 K**

The excess temperature decays at twice the rate of the drift. Integrating the mean velocity over all times gives the mean distance travelled, $V_0/\gamma$ = (100 m/s)/(7.95 × 10⁵ $\mathrm{s^{-1}}$) = **0.126 mm**.

**Is the linear drag good enough at $V_0$?** The expression for $\mathbf A$ before expansion answers this. With $s=V_0/\sqrt{2kT/m}$ = 0.205, and $w$ the relative speed in the same unit,

$$\frac{|\mathbf A(V_0)|}{\gamma V_0}=\frac{M}{m+M}\,\frac{3}{4s}\int_0^\infty dw\,w^4e^{-w^2-s^2}\int_{-1}^{1}dc\;c\,e^{2wsc} .$$

This evaluates to 0.971, so for a molecule moving at $V_0$ the linear law reproduces the hard-sphere drag to within a twentieth.

### 3. Diffusion

Once equilibrated, a C₆₀ molecule has $\langle V_x^2\rangle=kT/M$. Its mean velocity, given the starting value, decays as $e^{-\gamma t}$, so

$$\langle V_x(0)V_x(t)\rangle=\frac{kT}{M}e^{-\gamma t}.$$

The time integral of this correlation is the diffusion coefficient:

$$\boxed{D=\frac{kT}{M\gamma}=\frac{3}{8nd^2}\sqrt{\frac{kT}{2\pi m}}}$$

The heavy mass $M$ has cancelled. Numerically, $D$ = (4620 $\mathrm{m^2\,s^{-2}}$)/(7.95 × 10⁵ $\mathrm{s^{-1}}$) = **0.00581 $\mathrm{m^2\,s^{-1}}$**.

For the displacement $X$ along $x$, integrating the correlation twice gives

$$\langle X^2\rangle=2\int_0^t dr\int_0^r ds'\,\frac{kT}{M}e^{-\gamma s'}=2D\left[t-\frac{1-e^{-\gamma t}}{\gamma}\right].$$

At $t_2$ = 0.01 s, $\langle X^2\rangle$ = 1.16 × 10⁻⁴ $\mathrm{m^2}$, and the root-mean-square displacement is **1.08 cm**.

All these values belong to the hard-sphere model with the assumed $d$. At fixed $p$ and $T$, $\gamma$ scales as $d^2$ and $D$ as $d^{-2}$, so a different contact distance is easily put in.